# Born Phase Shifts of a Thomas-Fermi Screened Charge and Friedel's Sum Rule: a program that tests the result

```python
# Result under test: for a Thomas-Fermi screened point charge in an electron gas,
#   V(r) = -Z e^2 exp(-q r) / (4 pi eps0 r),   q^2 = e^2 g(E_F) / eps0,
# the first-Born phase shifts obey (2/pi) sum_l (2l+1) delta_l(k_F) = Z.
# Z: excess charge number, q: screening wavevector, g: density of states (both spins),
# k_F, E_F: Fermi wavevector and energy, a0: Bohr radius. Lengths in nm, energies in eV.
# "Full" phase shifts solve the radial Schroedinger equation with the same V.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

a0 = const.physical_constants["Bohr radius"][0] * 1e9
h2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18          # eV nm^2
coulomb = const.e / (4 * math.pi * const.epsilon_0) * 1e9         # eV nm
Z = 1.0
lattice = 0.41            # rough fcc lattice parameter of gold, nm
eps_b = 7.0               # rough background permittivity of the d shells
temperature = 400.0       # K

density = 4 / lattice**3
kF = (3 * math.pi**2 * density)**(1 / 3)
EF = h2_2m * kF**2


def electron_density(energy):
    return (energy / h2_2m)**1.5 / (3 * math.pi**2)


# Density of states by finite difference, then the screening wavevector
dE = 1e-4 * EF
dos = (electron_density(EF + dE) - electron_density(EF - dE)) / (2 * dE)
q = math.sqrt(4 * math.pi * coulomb * dos)
assert abs(q**2 / (4 * kF / (math.pi * a0)) - 1) < 1e-6

LMAX = 60
ells = np.arange(LMAX + 1)
weights_l = 2 * ells + 1
nodes, node_weights = np.polynomial.legendre.leggauss(400)


def born_radial(k, charge, screen):
    """Born phases from the radial integral of V j_l^2."""
    r_max = 40 / screen
    r = 0.5 * r_max * (nodes + 1)
    w = 0.5 * r_max * node_weights
    bessel = spherical_jn(ells[:, None], (k * r)[None, :])
    return 2 * k * charge / a0 * (bessel**2 @ (w * r * np.exp(-screen * r)))


def lindhard(y):
    return 0.5 + (1 - y**2) / (4 * y) * np.log(np.abs((1 + y) / (1 - y)))


def born_angular(k, charge, screen, use_lindhard=False):
    """Born phases from Legendre projection of the Fourier transform of V."""
    transfer2 = 2 * k**2 * (1 - nodes)
    shape = lindhard(np.sqrt(transfer2) / (2 * kF)) if use_lindhard else 1.0
    kernel = 2 * k**2 / (transfer2 + screen**2 * shape)
    legendre = eval_legendre(ells[:, None], nodes[None, :])
    return charge / (k * a0) * 0.5 * (legendre @ (node_weights * kernel))


def friedel(phases):
    return 2 / math.pi * float(np.sum(weights_l * phases))


def radial_solution(l, k, charge, screen, r_end):
    """Phase modulo pi and integral of u^2 for u of unit outer amplitude."""
    r0 = 1e-5
    slope = -charge / (a0 * (l + 1))

    def rhs(r, y):
        pot = -2 * charge * math.exp(-screen * r) / (a0 * r)
        return [y[1], (l * (l + 1) / r**2 + pot - k * k) * y[0], y[0]**2]

    start = [1 + slope * r0, (l + 1) / r0 + (l + 2) * slope, 0.0]
    sol = solve_ivp(rhs, (r0, r_end), start, method="DOP853",
                    rtol=1e-10, atol=1e-10)
    assert sol.success
    u, du, norm = sol.y[:, -1]
    x = k * r_end
    j, y = spherical_jn(l, x), spherical_yn(l, x)
    jh, yh = x * j, x * y
    djh = k * (j + x * spherical_jn(l, x, derivative=True))
    dyh = k * (y + x * spherical_yn(l, x, derivative=True))
    top, bottom = du * jh - u * djh, du * yh - u * dyh
    amplitude = math.hypot(top, bottom) / k
    return math.atan(top / bottom), norm / amplitude**2


def s_phase(k, charge, screen):
    """Absolute s-wave phase, accumulated outwards from the origin."""
    def rhs(r, d):
        strength = 2 * charge * math.exp(-screen * r) / (a0 * r * k)
        return [strength * math.sin(k * r + d[0])**2]
    sol = solve_ivp(rhs, (1e-9, 30 / screen), [0.0], method="DOP853",
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


def full_phase(l, k, charge, screen):
    if l == 0:
        return s_phase(k, charge, screen)
    return radial_solution(l, k, charge, screen, 30 / screen)[0]


def full_friedel(charge, screen, l_top):
    """Full phases up to l_top, Born phases above."""
    born = born_angular(kF, charge, screen)
    phases = born.copy()
    for l in range(l_top + 1):
        phases[l] = full_phase(l, kF, charge, screen)
    last_gap = (2 * l_top + 1) * abs(phases[l_top] - born[l_top])
    assert last_gap < 2e-3
    return friedel(phases), phases


# Bessel identity by explicit summation
identity_error = 0.0
for x in (0.3, 2.0, 11.0, 30.0):
    identity_error = max(identity_error,
                         abs(np.sum(weights_l * spherical_jn(ells, x)**2) - 1))
assert identity_error < 1e-10

# Born phases: radial quadrature against the Legendre-function form; sum rule
sums = {}
for ratio in (0.5, 1.0, 1.5):
    radial = born_radial(ratio * kF, Z, q)
    assert np.max(np.abs(radial - born_angular(ratio * kF, Z, q))) < 1e-9
    sums[ratio] = friedel(radial)
    assert abs(sums[ratio] - Z * ratio) < 1e-6
born = born_radial(kF, Z, q)

# The Born phase is the first-order part: the remainder is quadratic in charge
for l in range(3):
    rest = [full_phase(l, kF, s * Z, q) - s * born[l] for s in (0.04, 0.02)]
    assert 3.8 < rest[0] / rest[1] < 4.3

# Two independent routes to the full s phase agree modulo pi
s_mod = radial_solution(0, kF, Z, q, 30 / q)[0]
assert abs(math.sin(s_mod - s_phase(kF, Z, q))) < 1e-6

# Electron counting: extra norm inside R against the phase derivative
dk = 0.05
for l, R, tol in ((0, 2.0, 1e-5), (1, 40.0, 2e-4)):
    extra = (radial_solution(l, kF, Z, q, R)[1]
             - radial_solution(l, kF, 0.0, q, R)[1])
    slope_k = (full_phase(l, kF + dk, Z, q)
               - full_phase(l, kF - dk, Z, q)) / (2 * dk)
    free = kF * R - l * math.pi / 2
    shifted = free + full_phase(l, kF, Z, q)
    wave = (math.sin(2 * shifted) - math.sin(2 * free)) / (4 * kF)
    assert abs(extra - (slope_k / 2 - wave)) < tol

# Full phases, bound level and Levinson count
full_sum, full = full_friedel(Z, q, 10)
assert full_sum > 1.1 * Z
step = 1e-3
grid = step * np.arange(1, 8001)
levels = eigh_tridiagonal(
    2 * h2_2m / step**2 - Z * coulomb * np.exp(-q * grid) / grid,
    np.full(grid.size - 1, -h2_2m / step**2),
    eigvals_only=True, select="v", select_range=(-1e3, 0.0))
slow_phase = s_phase(0.01 * kF, Z, q)
assert len(levels) == round(slow_phase / math.pi) == 1

# Screening wavevector for which the full phases meet the Friedel rule
scale = brentq(lambda s: full_friedel(Z, s * q, 5)[0] - Z, 0.8, 3.0, xtol=1e-4)
tuned_sum, tuned = full_friedel(Z, scale * q, 8)
assert abs(tuned_sum - Z) < 2e-3

# Lindhard screening: closed form against its integral, then the Born sum
for y in (0.2, 0.7):
    value = quad(lambda s: s * math.log(abs((s + y) / (s - y))), 0, 1,
                 points=[y], limit=200)[0] / (2 * y)
    assert abs(value - lindhard(y)) < 1e-6
born_lind = born_angular(kF, Z, q, use_lindhard=True)
lind_sum = friedel(born_lind)
assert abs(lind_sum - Z) < 1e-4

# Polarizable background
q_b = q / math.sqrt(eps_b)
born_back = born_radial(kF, Z / eps_b, q_b)
back_sum = friedel(born_back)
assert abs(back_sum - Z) < 1e-5
back_full_sum, back_full = full_friedel(Z / eps_b, q_b, 10)

# Thermal change of dn/dmu at fixed density
tau = const.k * temperature / const.e / EF
s_grid = np.linspace(-40, 40, 4001)
thermal_w = (s_grid[1] - s_grid[0]) / (4 * np.cosh(s_grid / 2)**2)
mu = brentq(lambda m: np.sum(thermal_w * (m + tau * s_grid)**1.5) - 1,
            0.9, 1.1, xtol=1e-14)
thermal_change = np.sum(thermal_w * np.sqrt(mu + tau * s_grid)) - 1
assert abs(thermal_change / (-math.pi**2 / 12 * tau**2) - 1) < 0.01


def depth(r):
    return Z * coulomb * math.exp(-q * r) / r


r_equal = brentq(lambda r: depth(r) - EF, 1e-3, 2.0)
zone_face = math.sqrt(3) * math.pi / lattice

print(f"Impurity excess charge number Z = {Z:.0f}")
print(f"Lattice parameter (rough, gold) = {lattice:.2f} nm")
print(f"Electron density = {density:.2f} nm^-3")
print(f"Bohr radius = {a0:.5f} nm")
print(f"Fermi wavevector k_F = {kF:.3f} nm^-1")
print(f"Fermi energy E_F = {EF:.3f} eV")
print(f"Density of states g(E_F) = {dos:.3f} eV^-1 nm^-3")
print(f"Screening wavevector q = {q:.3f} nm^-1")
print(f"Screening length 1/q = {1 / q:.4f} nm")
print(f"Z/(k_F a0) = {Z / (kF * a0):.4f}")
print(f"Argument 1 + q^2/(2 k_F^2) = {1 + q**2 / (2 * kF**2):.4f}")
print(f"Largest error of Bessel identity = {identity_error:.1e}")
print("l, Born phase (rad), running Born Friedel sum, full phase (rad)")
running = 2 / math.pi * np.cumsum(weights_l * born)
for l in range(7):
    print(f"{l}  {born[l]:.5f}  {running[l]:.5f}  {full[l]:.5f}")
for ratio, value in sums.items():
    print(f"Born sum (2/pi)sum(2l+1)delta at k = {ratio} k_F: {value:.7f}")
print(f"Friedel sum with full phases, same V = {full_sum:.3f}")
print(f"Bound s levels in V: {len(levels)}, energy = {levels[0]:.2f} eV")
print(f"Full s phase at k = 0.01 k_F = {slow_phase:.3f} rad")
print(f"q restoring the full sum = {scale * q:.2f} nm^-1")
print(f"  ratio to Thomas-Fermi q = {scale:.3f}")
print(f"  full s and p phases there = {tuned[0]:.3f}, {tuned[1]:.3f} rad")
print(f"|V| at r = 1/q: {depth(1 / q):.2f} eV")
print(f"Radius where |V| = E_F: {r_equal:.4f} nm")
print(f"Lindhard Born s, p phases = {born_lind[0]:.4f}, {born_lind[1]:.4f} rad")
print(f"Lindhard Born Friedel sum = {lind_sum:.5f}")
print(f"Background permittivity (rough) = {eps_b:.0f}")
print(f"  screening wavevector = {q_b:.3f} nm^-1")
print(f"  Born s, p phases = {born_back[0]:.4f}, {born_back[1]:.4f} rad")
print(f"  full s, p phases = {back_full[0]:.4f}, {back_full[1]:.4f} rad")
print(f"  Born Friedel sum = {back_sum:.5f}")
print(f"  Friedel sum with full phases = {back_full_sum:.3f}")
print(f"Temperature = {temperature:.0f} K, kT/E_F = {tau:.5f}")
print(f"Relative thermal change of dn/dmu = {thermal_change:.2e}")
print(f"Nearest zone face at {zone_face:.2f} nm^-1")
print(f"k_F / zone-face distance = {kF / zone_face:.3f}")
print("OK")
```

Running it gives:

```
Impurity excess charge number Z = 1
Lattice parameter (rough, gold) = 0.41 nm
Electron density = 58.04 nm^-3
Bohr radius = 0.05292 nm
Fermi wavevector k_F = 11.978 nm^-1
Fermi energy E_F = 5.466 eV
Density of states g(E_F) = 15.927 eV^-1 nm^-3
Screening wavevector q = 16.976 nm^-1
Screening length 1/q = 0.0589 nm
Z/(k_F a0) = 1.5777
Argument 1 + q^2/(2 k_F^2) = 2.0044
Largest error of Bessel identity = 5.3e-15
l, Born phase (rad), running Born Friedel sum, full phase (rad)
0  0.86433  0.55025  1.44285
1  0.15477  0.84584  0.18952
2  0.03316  0.95140  0.03508
3  0.00761  0.98530  0.00774
4  0.00181  0.99566  0.00182
5  0.00044  0.99874  0.00044
6  0.00011  0.99964  0.00011
Born sum (2/pi)sum(2l+1)delta at k = 0.5 k_F: 0.5000000
Born sum (2/pi)sum(2l+1)delta at k = 1.0 k_F: 1.0000000
Born sum (2/pi)sum(2l+1)delta at k = 1.5 k_F: 1.5000000
Friedel sum with full phases, same V = 1.441
Bound s levels in V: 1, energy = -0.67 eV
Full s phase at k = 0.01 k_F = 3.107 rad
q restoring the full sum = 21.35 nm^-1
  ratio to Thomas-Fermi q = 1.257
  full s and p phases there = 1.175, 0.101 rad
|V| at r = 1/q: 8.99 eV
Radius where |V| = E_F: 0.0744 nm
Lindhard Born s, p phases = 0.9385, 0.1429 rad
Lindhard Born Friedel sum = 1.00000
Background permittivity (rough) = 7
  screening wavevector = 6.416 nm^-1
  Born s, p phases = 0.3047, 0.1231 rad
  full s, p phases = 0.3234, 0.1278 rad
  Born Friedel sum = 1.00000
  Friedel sum with full phases = 1.028
Temperature = 400 K, kT/E_F = 0.00631
Relative thermal change of dn/dmu = -3.27e-05
Nearest zone face at 13.27 nm^-1
k_F / zone-face distance = 0.903
OK
```
